# Finite-size error of a Gamma-point impurity level on a tight-binding ring: test program

```python
"""
One attractive impurity on a tight-binding ring: Gamma-point level against isolated level.

Result under test: with hopping -t, impurity energy -U and sinh(kappa0) = U/(2t),
  isolated level  E0 = -sqrt(4 t^2 + U^2),
  ring level      E_N = -2 t cosh(kappa),  2 t sinh(kappa) = U coth(N kappa/2),
  0 < E0 - E_N < U^2 / (2 |E0| sinh^2(N kappa0/2))  for every N,
  E0 - E_N -> (2 U^2/|E0|) exp(-N kappa0)           for large N.
Symbols: N sites per cell, theta Bloch phase across the cell (0 = Gamma),
depth = trap depth below the band edge -2t, a = site spacing.
Energies in eV, lengths in nm.  Levels come from matrix diagonalization.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc


def ring_matrix(n_sites, t, theta=0.0):
    h = np.zeros((n_sites, n_sites), dtype=complex)
    for i in range(n_sites - 1):
        h[i, i + 1] = h[i + 1, i] = -t
    h[0, n_sites - 1] += -t * np.exp(1j * theta)
    h[n_sites - 1, 0] += -t * np.exp(-1j * theta)
    return h


def ring_levels(n_sites, t, u, theta=0.0):
    h = ring_matrix(n_sites, t, theta)
    h[0, 0] -= u
    return np.linalg.eigvalsh(h)


def open_chain(n_sites, t, u, impurity_sites):
    h = -t * (np.eye(n_sites, k=1) + np.eye(n_sites, k=-1))
    for site in impurity_sites:
        h[site, site] -= u
    return np.linalg.eigh(h)


def isolated_level(t, u):
    return -np.sqrt(4 * t**2 + u**2)


def level_from_condition(n_sites, t, u, theta=0.0):
    def mismatch(k):
        x = n_sites * k
        return 2*t*np.sinh(k) - u*np.sinh(x)/(np.cosh(x) - np.cos(theta))
    return -2 * t * np.cosh(brentq(mismatch, 1e-3, 8.0, xtol=1e-14))


def gamma_error(n_sites, t, u):
    return isolated_level(t, u) - ring_levels(n_sites, t, u)[0]


def upper_bound(n_sites, t, u):
    k0 = np.arcsinh(u / (2 * t))
    return u**2 / (2*abs(isolated_level(t, u))*np.sinh(n_sites*k0/2)**2)


# ---- example parameters: rough values for an electron trap in silicon nitride
depth, mass_ratio, a = 1.2, 0.5, 0.3
eps_static, eps_fast = 7.0, 4.0
field_MV_cm, temperature = 5.0, 358.0
hbar2_over_2me = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2


def parameters(mass):
    hop = hbar2_over_2me / (mass * a**2)
    return hop, np.sqrt(depth * (depth + 4 * hop))


t, U = parameters(mass_ratio)
E0 = isolated_level(t, U)
kappa0 = np.arcsinh(U / (2 * t))
prefactor = 2 * U**2 / abs(E0)

# ---- isolated impurity: long open chain
vals, vecs = open_chain(401, t, U, [200])
psi = vecs[:, 0]
assert abs(vals[0] - E0) < 1e-11
assert abs(vals[0] + 2 * t + depth) < 1e-11
assert abs(psi[200]**2 - U / abs(E0)) < 1e-11
assert abs(np.log(psi[203] / psi[208]) / 5 - kappa0) < 1e-9

# ---- ring condition, single bound level, rigorous bounds
for u in (0.3 * t, t, U):
    k0 = np.arcsinh(u / (2 * t))
    for n in range(3, 13):
        levels = ring_levels(n, t, u)
        assert abs(levels[0] - level_from_condition(n, t, u)) < 1e-11
        assert levels[0] < -2 * t < levels[1]
        error = gamma_error(n, t, u)
        assert 0 < error < upper_bound(n, t, u) + 1e-12
        shift = np.arccosh(-levels[0] / (2 * t)) - k0
        assert 0 < shift < 2*np.tanh(k0)/(np.exp(n*k0) - 1) + 1e-12

# ---- exponential law: rate and prefactor
rate = np.log(gamma_error(12, t, U) / gamma_error(14, t, U)) / 2
law_ratio = gamma_error(12, t, U) / (prefactor * np.exp(-12 * kappa0))
assert abs(rate - kappa0) < 1e-4
assert abs(law_ratio - 1) < 1e-4

# ---- cause: overlap with the neighbouring impurity, seen in an isolated pair
pair = open_chain(201, t, U, [96, 104])[0]
pair_splitting = pair[1] - pair[0]
assert abs(pair_splitting / (prefactor * np.exp(-8 * kappa0)) - 1) < 1e-4

# ---- other Bloch phases
for theta in (1.0, np.pi / 2, np.pi):
    assert abs(ring_levels(6, t, U, theta)[0]
               - level_from_condition(6, t, U, theta)) < 1e-11
    cos_law = E0 - prefactor * np.cos(theta) * np.exp(-12 * kappa0)
    assert abs(ring_levels(12, t, U, theta)[0] - cos_law) \
        < 1e-4 * prefactor * np.exp(-12 * kappa0)
quarter = ring_levels(7, t, U, np.pi / 2)[0] - E0
assert abs(quarter / (prefactor * np.exp(-14 * kappa0)) - 1) < 1e-4
# threshold at theta = pi is N = 4t/U = 8 for U = t/2
assert ring_levels(7, t, t / 2, np.pi)[0] > -2 * t
assert ring_levels(9, t, t / 2, np.pi)[0] < -2 * t

# ---- weak impurity in a small ring: no exponential regime
weak = (ring_levels(10, t, 1e-3 * t)[0] + 2 * t) / (-1e-3 * t / 10)
assert abs(weak - 1) < 0.01

# ---- second level of the defect ring as a (wrong) band edge
edge_400 = ring_levels(400, t, U)[1] + 2 * t
edge_law = t * (np.pi / (400 - 4 * t / U))**2
assert abs(edge_400 / edge_law - 1) < 1e-3

# ---- neglected: three dimensions, same hopping and same trap depth
band_1d = 2 * t * (1 - np.cos(2 * np.pi * np.arange(40) / 40))
band_3d = (band_1d[:, None, None] + band_1d[None, :, None]
           + band_1d[None, None, :])
U_cubic = 1 / np.mean(1 / (band_3d + depth))


def cubic_error(n):
    one, h1 = np.eye(n), ring_matrix(n, t).real
    h = (np.kron(np.kron(h1, one), one) + np.kron(np.kron(one, h1), one)
         + np.kron(np.kron(one, one), h1))
    h[0, 0] -= U_cubic
    return -6 * t - depth - np.linalg.eigvalsh(h)[0]


cubic_5, cubic_9 = cubic_error(5), cubic_error(9)
assert 0 < cubic_9 < 0.05 * cubic_5

# ---- neglected: charge of the filled trap, image sum by Ewald's method


def cubic_image_constant(eta):
    total = -np.pi / eta**2 - 2 * eta / np.sqrt(np.pi)
    for v in itertools.product(range(-5, 6), repeat=3):
        r2 = v[0]**2 + v[1]**2 + v[2]**2
        if r2:
            r, g2 = np.sqrt(r2), 4 * np.pi**2 * r2
            total += erfc(eta*r)/r + 4*np.pi*np.exp(-g2/(4*eta**2))/g2
    return -total


madelung = cubic_image_constant(2.0)
assert abs(madelung - cubic_image_constant(2.6)) < 1e-9
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9            # eV nm
n_ref = 5
cell = n_ref * a
image_energy = madelung * coulomb / (2 * eps_static * cell)

# ---- neglected: lattice relaxation around a charged shell
radius = a / kappa0
dielectric_gap = 1 / eps_fast - 1 / eps_static
relaxation = coulomb * dielectric_gap / (2 * radius)
field_energy = quad(lambda r: coulomb*dielectric_gap/(2*r**2),
                    radius, np.inf)[0]
assert abs(relaxation / field_energy - 1) < 1e-7

# ---- neglected: electric field and tunnelling out of the trap
field = field_MV_cm * 0.1                                         # V/nm
inertia = t * a**2                                                # eV nm^2
exponent = 4 * depth**1.5 / (3 * np.sqrt(inertia) * field)
action = quad(lambda x: 2*np.sqrt(max(depth - field*x, 0)/inertia),
              0, depth / field)[0]
assert abs(exponent / action - 1) < 1e-6
thermal = const.k * temperature / const.e

# ---- cells needed for a given accuracy
needed = {goal: next(n for n in range(3, 40) if gamma_error(n, t, U) < goal)
          for goal in (1e-2, 1e-3)}

print(f"trap depth (input, rough)            {depth:.2f} eV")
print(f"band mass (input, rough)             {mass_ratio:.2f} m_e")
print(f"site spacing (input, rough)          {a:.2f} nm")
print(f"hopping t                            {t:.4f} eV")
print(f"impurity strength U                  {U:.4f} eV")
print(f"band edge -2t                        {-2*t:.4f} eV")
print(f"isolated level E0                    {E0:.4f} eV")
print(f"kappa0 per site                      {kappa0:.4f}")
print(f"amplitude decay length a/kappa0      {radius:.4f} nm")
print(f"weight on impurity site              {U/abs(E0):.4f}")
print(f"prefactor 2U^2/|E0|                  {prefactor:.4f} eV")
print(f"error factor per added site, large N {np.exp(-kappa0):.4f}")
print("N, E_N (eV), error, leading law, upper bound (meV)")
for n in range(3, 11):
    print(f"{n:3d} {ring_levels(n, t, U)[0]:10.5f}"
          f" {1e3*gamma_error(n, t, U):10.4f}"
          f" {1e3*prefactor*np.exp(-n*kappa0):10.4f}"
          f" {1e3*upper_bound(n, t, U):10.4f}")
print(f"measured decay rate, N = 12 to 14    {rate:.5f} per site")
print(f"error / leading law at N = 12        {law_ratio:.6f}")
print(f"smallest N for error < 10 meV        {needed[1e-2]}")
print(f"smallest N for error < 1 meV         {needed[1e-3]}")
print(f"pair splitting, 8 sites apart        {1e3*pair_splitting:.4f} meV")
print(f"reference cell N, length             {n_ref}, {cell:.2f} nm")
for name, theta in (("0", 0.0), ("pi/2", np.pi / 2), ("pi", np.pi)):
    dev = 1e3 * (ring_levels(n_ref, t, U, theta)[0] - E0)
    print(f"N = 5: E(theta) - E0, theta = {name:5s}  {dev:+.4f} meV")
print(f"N = 5: second level above -2t        "
      f"{ring_levels(n_ref, t, U)[1] + 2*t:.4f} eV")
print(f"N = 400: second level above -2t      {1e3*edge_400:.5f} meV")
print(f"N = 400: its large-N law             {1e3*edge_law:.5f} meV")
print(f"weak case U = t/1000, N = 10: shift/(-U/N)  {weak:.5f}")
print("Neglected effects, N = 5 cell:")
print(f"cubic lattice: impurity strength     {U_cubic:.4f} eV")
print(f"cubic lattice: Gamma error, N = 5    {1e3*cubic_5:.3f} meV")
print(f"cubic lattice: Gamma error, N = 9    {1e3*cubic_9:.4f} meV")
for m in (0.4, 0.6):
    print(f"chain error with mass {m:.1f} m_e        "
          f"{1e3*gamma_error(n_ref, *parameters(m)):.3f} meV")
print(f"continuum decay rate per site        {np.sqrt(depth/t):.4f}")
print(f"permittivities (rough) static, fast  {eps_static:.1f}, {eps_fast:.1f}")
print(f"cubic image constant                 {madelung:.5f}")
print(f"charged-cell image energy            {image_energy:.4f} eV")
print(f"lattice relaxation estimate          {relaxation:.3f} eV")
print(f"field (input)                        {field_MV_cm:.1f} MV/cm")
print(f"potential drop across the cell       {field*cell:.3f} eV")
print(f"tunnelling exponent, parabolic band  {exponent:.2f}")
print(f"kT at {temperature:.0f} K                          {1e3*thermal:.2f} meV")
print("done: every assertion held")
```

Running it gives:

```
trap depth (input, rough)            1.20 eV
band mass (input, rough)             0.50 m_e
site spacing (input, rough)          0.30 nm
hopping t                            0.8467 eV
impurity strength U                  2.3461 eV
band edge -2t                        -1.6933 eV
isolated level E0                    -2.8933 eV
kappa0 per site                      1.1295
amplitude decay length a/kappa0      0.2656 nm
weight on impurity site              0.8109
prefactor 2U^2/|E0|                  3.8046 eV
error factor per added site, large N 0.3232
N, E_N (eV), error, leading law, upper bound (meV)
  3   -3.00906   115.7340   128.4372   137.5686
  4   -2.93270    39.3783    41.5098    42.4307
  5   -2.90643    13.1076    13.4156    13.5108
  6   -2.89762     4.2950     4.3358     4.3457
  7   -2.89472     1.3962     1.4013     1.4023
  8   -2.89378     0.4523     0.4529     0.4530
  9   -2.89347     0.1463     0.1464     0.1464
 10   -2.89337     0.0473     0.0473     0.0473
measured decay rate, N = 12 to 14    1.12950 per site
error / leading law at N = 12        0.999976
smallest N for error < 10 meV        6
smallest N for error < 1 meV         8
pair splitting, 8 sites apart        0.4529 meV
reference cell N, length             5, 1.50 nm
N = 5: E(theta) - E0, theta = 0      -13.1076 meV
N = 5: E(theta) - E0, theta = pi/2   +0.0473 meV
N = 5: E(theta) - E0, theta = pi     +13.7489 meV
N = 5: second level above -2t        0.5418 eV
N = 400: second level above -2t      0.05261 meV
N = 400: its large-N law             0.05261 meV
weak case U = t/1000, N = 10: shift/(-U/N)  1.00083
Neglected effects, N = 5 cell:
cubic lattice: impurity strength     5.4151 eV
cubic lattice: Gamma error, N = 5    11.370 meV
cubic lattice: Gamma error, N = 9    0.0609 meV
chain error with mass 0.4 m_e        23.102 meV
chain error with mass 0.6 m_e        7.928 meV
continuum decay rate per site        1.1905
permittivities (rough) static, fast  7.0, 4.0
cubic image constant                 2.83730
charged-cell image energy            0.1946 eV
lattice relaxation estimate          0.290 eV
field (input)                        5.0 MV/cm
potential drop across the cell       0.750 eV
tunnelling exponent, parabolic band  12.70
kT at 358 K                          30.85 meV
done: every assertion held
```
